# Conservative Flux Limiting for Oxygen Scavenging in a Gate Stack: a numerical check

```python
# Result under test: a limiter on exchanged oxygen amounts keeps the inventories
# of a gate stack within bounds for any time step, conserves oxygen, and yields
# the correct dynamics when the silica interlayer is exhausted.
# State y = (m, v, s), all per nm^2:
#   m  oxygen dissolved in the metal, 0 <= m <= M
#   v  oxygen vacancies in the high-permittivity oxide, 0 <= v <= V
#   s  oxygen in silica, s >= 0; thickness = s / N_SILICA
# F = flux oxide -> metal, G = flux silica -> oxide, in O/(nm^2 s).
# Parameter tuple p = (M, V, kg, ks, Kg, Ks): capacities, rate constants,
# equilibrium constants. Conserved quantity: C = m - v + s.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize
from scipy.special import xlogy

N_SILICA = 44.0      # O per nm^3 of silica
C_METAL = 12.0       # soluble O per nm^3 of metal
V_CAP, KG_RATE, KS_RATE, KG_EQ, KS_EQ = 6.0, 2.0, 3.0, 2.0, 20.0
X0 = 1.0             # initial silica thickness, nm


def parameters(metal_nm):
    return (C_METAL * metal_nm, V_CAP, KG_RATE, KS_RATE, KG_EQ, KS_EQ)


def rates(m, v, p):
    M, V, kg, ks, Kg, Ks = p
    a, b = m / M, v / V
    F = kg * ((1 - a) * (1 - b) - a * b / Kg)
    G = ks * (b - (1 - b) / Ks)
    return F, G


def share(room, demand):
    room = max(room, 0.0)
    return 1.0 if demand <= room else room / demand


def limited_euler(y, p, tau):
    m, v, s = y
    M, V = p[0], p[1]
    F, G = rates(m, v, p)
    a, b = tau * F, tau * G
    create = share(V - v, max(a, 0.0) + max(-b, 0.0))
    remove = share(v, max(-a, 0.0) + max(b, 0.0))
    metal = share(M - m, a) if a > 0 else share(m, -a)
    silica = share(s, b) if b > 0 else 1.0
    fa = min(metal, create if a > 0 else remove)
    fb = min(silica, remove if b > 0 else create)
    a, b = fa * a, fb * b
    return (m + a, v + a - b, s - b), fa, fb


def heun(y, p, tau):
    y1 = limited_euler(y, p, tau)[0]
    y2 = limited_euler(y1, p, tau)[0]
    return tuple(0.5 * (q + r) for q, r in zip(y, y2))


def euler(y, p, tau):
    return limited_euler(y, p, tau)[0]


def unlimited(y, p, tau):
    F, G = rates(y[0], y[1], p)
    return (y[0] + tau * F, y[1] + tau * (F - G), y[2] - tau * G)


def clipped(y, p, tau):
    m, v, s = unlimited(y, p, tau)
    return (m, v, max(s, 0.0))


def run(method, y, p, total, steps):
    path = [y]
    tau = total / steps
    for _ in range(steps):
        y = method(y, p, tau)
        path.append(y)
    return np.array(path)


def entropy_term(x):
    return xlogy(x, x) + xlogy(1 - x, 1 - x)


def free_energy(m, v, s, p):
    M, V, kg, ks, Kg, Ks = p
    return (M * entropy_term(m / M) + V * entropy_term(v / V)
            - m * np.log(Kg) + s * np.log(Ks))


def minimum_state(p, C):
    M, V = p[0], p[1]
    silica = lambda z: C - z[0] + z[1]
    res = minimize(lambda z: free_energy(z[0], z[1], silica(z), p),
                   [0.5 * M, 0.5 * V], method="SLSQP",
                   bounds=[(1e-6, M - 1e-6), (1e-6, V - 1e-6)],
                   constraints=[{"type": "ineq", "fun": silica}],
                   options={"ftol": 1e-14, "maxiter": 500})
    return np.array([res.x[0], res.x[1], silica(res.x)])


# Bounds and conservation for random parameters, states and step sizes
rng = np.random.default_rng(5)
trials, violated = 4000, 0
worst_bound = worst_balance = 0.0
for _ in range(trials):
    p = (rng.uniform(1, 100), rng.uniform(1, 10),
         *10 ** rng.uniform(-1, 1, 2), *10 ** rng.uniform(-2, 2, 2))
    frac = np.clip(rng.uniform(-0.2, 1.2, 3), 0, 1)
    y = (frac[0] * p[0], frac[1] * p[1], frac[2] * 50)
    tau = 10 ** rng.uniform(-2, 4)
    z = euler(y, p, tau) if rng.random() < 0.5 else heun(y, p, tau)
    excess = max(-min(z), z[0] - p[0], z[1] - p[1])
    worst_bound = max(worst_bound, excess)
    worst_balance = max(worst_balance,
                        abs(z[0] - z[1] + z[2] - y[0] + y[1] - y[2]))
    u = unlimited(y, p, tau)
    violated += max(-min(u), u[0] - p[0], u[1] - p[1]) > 1e-9
assert worst_bound < 1e-11 and worst_balance < 1e-11
assert violated > trials // 10

# Main case: thick metal
p5 = parameters(5.0)
M, V, kg, ks, Kg, Ks = p5
b_star = 1 / (1 + Ks)
a_star = Kg * Ks / (1 + Kg * Ks)
start = (0.0, V * b_star, N_SILICA * X0)
C = start[0] - start[1] + start[2]

# Step size below which metal and vacancy limits are idle
tau_free = min(M / kg, M * Kg / kg, V / (kg + ks / Ks), V / (ks + kg / Kg))
silica_active = 0
for _ in range(4000):
    m, v = rng.uniform(0, M), rng.uniform(0, V)
    s = rng.uniform(0, 5)
    tau = 0.999999 * tau_free
    z, fa, fb = limited_euler((m, v, s), p5, tau)
    G = rates(m, v, p5)[1]
    assert fa == 1.0
    assert abs(z[2] - max(s - tau * G, 0.0)) < 1e-11
    silica_active += fb < 1
assert silica_active > 0
corner = limited_euler((M, V, 50.0), p5, 1.01 * tau_free)
assert min(corner[1:]) < 1

# Independent reference: locate exhaustion, then integrate the reduced system


def full_rhs(t, y):
    F, G = rates(y[0], y[1], p5)
    return [F, F - G, -G]


def exhausted(t, y):
    return y[2]


exhausted.terminal = True
exhausted.direction = -1
opts = dict(method="DOP853", rtol=1e-11, atol=1e-12, dense_output=True)
first = solve_ivp(full_rhs, (0, 500), start, events=exhausted, **opts)
assert len(first.t_events[0]) == 1
t_exh = first.t_events[0][0]
y_exh = first.y_events[0][0]
G_exh = rates(y_exh[0], y_exh[1], p5)[1]
assert G_exh > 0
second = solve_ivp(lambda t, y: [rates(y[0], y[0] - C, p5)[0]],
                   (t_exh, 200), [y_exh[0]], **opts)
assert all(rates(q, q - C, p5)[1] > 0 for q in second.y[0])


def reference(t):
    if t < t_exh:
        return first.sol(t)
    m = second.sol(t)[0]
    return np.array([m, m - C, 0.0])


# Convergence orders; worst error over neighbouring step counts at each level
t_check = t_exh + 5.0
m_check = reference(t_check)[0]
levels = [400, 800, 1600, 3200, 6400]
err_euler, err_heun, err_layer = [], [], []
for level in levels:
    e1, e2, e3 = [], [], []
    for steps in range(level, level + 8):
        e1.append(abs(run(euler, start, p5, t_check, steps)[-1, 0] - m_check))
        path = run(heun, start, p5, t_check, steps)
        e2.append(abs(path[-1, 0] - m_check))
        t = np.linspace(0, t_check, steps + 1)
        s_ref = np.where(t < t_exh, first.sol(np.minimum(t, t_exh))[2], 0.0)
        e3.append(np.max(np.abs(path[:, 2] - s_ref)))
    err_euler.append(max(e1))
    err_heun.append(max(e2))
    err_layer.append(max(e3))


def order(err):
    return -np.polyfit(np.log(levels), np.log(err), 1)[0]


orders = [order(e) for e in (err_euler, err_heun, err_layer)]
assert 0.85 < orders[0] < 1.15
assert 1.75 < orders[1] < 2.25
assert 0.8 < orders[2] < 1.2

# Residual silica halves per Heun step after exhaustion
tail = run(heun, (y_exh[0], y_exh[1], 0.01), p5, 1.0, 10)[:, 2]
assert np.allclose(tail[1:] / tail[:-1], 0.5, atol=1e-9)

# History, long-time states and free energy
history = run(heun, start, p5, 120.0, 1200)
times = [0, 20, 40, 60, 80, 120]
hist_error = max(abs(history[10 * t, 0] - reference(t)[0]) for t in times)
assert hist_error < 5e-3
long5 = run(heun, start, p5, 800.0, 4000)
p3 = parameters(3.0)
long3 = run(heun, start, p3, 800.0, 4000)
for path, p in ((long5, p5), (long3, p3)):
    phi = free_energy(path[:, 0], path[:, 1], np.maximum(path[:, 2], 0), p)
    assert np.max(np.diff(phi)) < 1e-9
    assert np.max(np.abs(path[-1] - minimum_state(p, C))) < 1e-3
predicted3 = np.array([p3[0] * a_star, V * b_star,
                       C - p3[0] * a_star + V * b_star])
assert np.max(np.abs(long3[-1] - predicted3)) < 1e-5

# Equilibria are fixed points even for a very large step
m_eq = brentq(lambda q: rates(q, q - C, p5)[0], C, C + V, xtol=1e-13)
for fixed, p in (((m_eq, m_eq - C, 0.0), p5), (tuple(predicted3), p3)):
    moved = euler(fixed, p, 100.0)
    assert np.max(np.abs(np.array(moved) - fixed)) < 1e-9

# Critical metal thickness for complete consumption
L_crit = (C + V * b_star) / (C_METAL * a_star)
below = run(heun, start, parameters(0.97 * L_crit), 800.0, 4000)[-1, 2]
above = run(heun, start, parameters(1.03 * L_crit), 800.0, 4000)[-1, 2]
assert below > 0.5 and abs(above) < 1e-9

# Faulty alternatives: no limiter, and clipping of the thickness alone
raw_end = run(unlimited, start, p5, 800.0, 8000)[-1]
assert raw_end[2] < -1
created = []
for steps in (8000, 16000):
    end = run(clipped, start, p5, 800.0, steps)[-1]
    created.append(end[0] - end[1] + end[2] - C)
expected_created = M * a_star - V * b_star - C
assert max(abs(q - expected_created) for q in created) < 1e-2

# Thin metal: a single large step would supersaturate it
p_thin, tau_thin = parameters(0.2), 1.4
raw_thin = unlimited(start, p_thin, tau_thin)[0]
lim_thin = euler(start, p_thin, tau_thin)[0]
assert raw_thin > p_thin[0] and abs(lim_thin - p_thin[0]) < 1e-12

bohr_nm = physical_constants["Bohr radius"][0] * 1e9
print(f"O density in silica: {N_SILICA:.0f} nm^-3; soluble O in metal: {C_METAL:.0f} nm^-3")
print(f"initial silica thickness: {X0:.1f} nm; initial s: {start[2]:.1f} nm^-2")
print(f"vacancy capacity V: {V:.1f} nm^-2; initial v: {start[1]:.4f} nm^-2")
print(f"rate constants kg, ks: {kg:.1f}, {ks:.1f} nm^-2 s^-1")
print(f"equilibrium constants Kg, Ks: {Kg:.0f}, {Ks:.0f} (no unit)")
print(f"metal capacity M, 5 nm and 3 nm: {M:.0f}, {p3[0]:.0f} nm^-2")
print(f"conserved C: {C:.4f} nm^-2")
print(f"equilibrium fractions with silica a*, b*: {a_star:.4f}, {b_star:.4f}")
print(f"critical metal thickness: {L_crit:.4f} nm = {L_crit / bohr_nm:.2f} bohr")
print(f"silica left at 0.97 and 1.03 of critical: {below / N_SILICA:.4f}, {abs(above) / N_SILICA:.4f} nm")
print(f"step bound for idle metal and vacancy limits: {tau_free:.3f} s")
print(f"its four terms: {M / kg:.2f}, {M * Kg / kg:.2f}, {V / (kg + ks / Ks):.3f}, {V / (ks + kg / Kg):.3f} s")
print("5 nm metal, limited Heun, step 0.1 s: t (s), m, v (nm^-2), thickness (nm)")
for t in times:
    m, v, s = history[10 * t]
    print(f"  {t:4d} {m:9.4f} {v:8.4f} {abs(s) / N_SILICA:8.4f}")
print(f"largest error in m at these times: {hist_error:.1e} nm^-2")
print(f"exhaustion time (reference): {t_exh:.4f} s")
print(f"m, v at exhaustion: {y_exh[0]:.4f}, {y_exh[1]:.4f} nm^-2; G there: {G_exh:.4f} nm^-2 s^-1")
print(f"final m, v, 5 nm metal: {long5[-1, 0]:.4f}, {long5[-1, 1]:.4f} nm^-2")
print(f"final m, v, 3 nm metal: {long3[-1, 0]:.4f}, {long3[-1, 1]:.4f} nm^-2")
print(f"final silica thickness, 3 nm metal: {long3[-1, 2] / N_SILICA:.4f} nm")
print(f"convergence check time: {t_check:.4f} s")
print("steps, worst errors (nm^-2): m Euler, m Heun, s Heun over whole run")
for row in zip(levels, err_euler, err_heun, err_layer):
    print(f"  {row[0]:5d} {row[1]:.3e} {row[2]:.3e} {row[3]:.3e}")
print(f"fitted orders: {orders[0]:.3f}, {orders[1]:.3f}, {orders[2]:.3f} (no unit)")
print(f"no limiter, final thickness, 5 nm metal: {raw_end[2] / N_SILICA:.4f} nm")
print(f"clipping, created O at steps 0.1 and 0.05 s: {created[0]:.4f}, {created[1]:.4f} nm^-2")
print(f"thin metal 0.2 nm, step {tau_thin:.1f} s, capacity: {p_thin[0]:.3f} nm^-2")
print(f"thin metal m after one step, unlimited and limited: {raw_thin:.3f}, {lim_thin:.3f} nm^-2")
print(f"random trials: {trials}; unlimited step out of bounds in: {violated}")
print(f"worst limited bound excess, balance error: {worst_bound:.1e}, {worst_balance:.1e} nm^-2")
print("all good")
```

Running it gives:

```
O density in silica: 44 nm^-3; soluble O in metal: 12 nm^-3
initial silica thickness: 1.0 nm; initial s: 44.0 nm^-2
vacancy capacity V: 6.0 nm^-2; initial v: 0.2857 nm^-2
rate constants kg, ks: 2.0, 3.0 nm^-2 s^-1
equilibrium constants Kg, Ks: 2, 20 (no unit)
metal capacity M, 5 nm and 3 nm: 60, 36 nm^-2
conserved C: 43.7143 nm^-2
equilibrium fractions with silica a*, b*: 0.9756, 0.0476
critical metal thickness: 3.7583 nm = 71.02 bohr
silica left at 0.97 and 1.03 of critical: 0.0300, 0.0000 nm
step bound for idle metal and vacancy limits: 1.500 s
its four terms: 30.00, 60.00, 2.791, 1.500 s
5 nm metal, limited Heun, step 0.1 s: t (s), m, v (nm^-2), thickness (nm)
     0    0.0000   0.2857   1.0000
    20   20.1952   1.8767   0.5772
    40   33.6315   1.3735   0.2604
    60   42.6425   1.0055   0.0472
    80   45.9368   2.2225   0.0000
   120   45.9863   2.2721   0.0000
largest error in m at these times: 3.2e-05 nm^-2
exhaustion time (reference): 65.8489 s
m, v at exhaustion: 44.6347, 0.9204 nm^-2; G there: 0.3332 nm^-2 s^-1
final m, v, 5 nm metal: 45.9864, 2.2721 nm^-2
final m, v, 3 nm metal: 35.1220, 0.2857 nm^-2
final silica thickness, 3 nm metal: 0.2018 nm
convergence check time: 70.8489 s
steps, worst errors (nm^-2): m Euler, m Heun, s Heun over whole run
    400 2.122e-02 5.852e-04 2.623e-02
    800 1.063e-02 1.460e-04 1.395e-02
   1600 5.315e-03 3.574e-05 7.282e-03
   3200 2.659e-03 8.819e-06 3.606e-03
   6400 1.330e-03 2.213e-06 1.827e-03
fitted orders: 0.999, 2.014, 0.964 (no unit)
no limiter, final thickness, 5 nm metal: -0.3304 nm
clipping, created O at steps 0.1 and 0.05 s: 14.5366, 14.5366 nm^-2
thin metal 0.2 nm, step 1.4 s, capacity: 2.400 nm^-2
thin metal m after one step, unlimited and limited: 2.667, 2.400 nm^-2
random trials: 4000; unlimited step out of bounds in: 2673
worst limited bound excess, balance error: 1.8e-15, 2.8e-14 nm^-2
all good
```
